# Differential internal efficiency of a quantum cascade laser stage

**Q.** A cascade laser passes the same electron through many stages. If I raise the current by a little above threshold, how many extra photons does each stage make per extra electron? I would say one. The inversion is clamped, so the additional electrons have nothing left to do but emit.

**A.** That needs an electron count. In each stage let level 3 be the upper laser level, level 2 the lower one, and 1 stand for all states below. Let $n_3$ and $n_2$ be electrons per area in one stage. The current density $J$ supplies $j=J/e$ electrons per area and time, with $e>0$, and the stages are in series, so $j$ is the same in all $N$ of them.

Level 3 decays without the laser field to level 2 in a time $\tau_{32}$ and to lower states in a time $\tau_{31}$. Rates add, so

$$\frac1{\tau_3}=\frac1{\tau_{32}}+\frac1{\tau_{31}} .$$

Level 2 empties in a time $\tau_2$. Let $R$ be the net stimulated rate per area and stage, emission minus absorption. Unit injection efficiency means that all of $j$ enters level 3. Then

$$\frac{dn_3}{dt}=j-\frac{n_3}{\tau_3}-R,\qquad
\frac{dn_2}{dt}=\frac{n_3}{\tau_{32}}+R-\frac{n_2-n_b}{\tau_2}.$$

The constant $n_b$ is the population that level 2 would have from thermal backfilling by the next injector alone. The lifetimes are taken as independent of current. Your question asks for $\eta=dR/dj$, a slope and not the ratio $R/j$.

**Q.** You have not used clamping yet. Is it an assumption?

**A.** It follows from the photon balance. Let $P$ be the number of photons in the laser mode per area of the ridge, taken as spatially uniform, and $\tau_p$ the photon lifetime in the cavity. With a stimulated coefficient $G$,

$$R=GP(n_3-n_2),\qquad \frac{dP}{dt}=NR-\frac{P}{\tau_p}
=P\left[NG(n_3-n_2)-\frac1{\tau_p}\right].$$

In a steady state with $P>0$ the bracket must vanish:

$$n_3-n_2=\Delta_{th}=\frac{1}{NG\tau_p}.$$

The right side does not contain $j$, so the inversion is fixed as long as the laser runs and $G$ and $\tau_p$ are constant.

**Q.** You dropped spontaneous emission into the mode. Without it the laser could never start.

**A.** True. One photon in the mode corresponds to $\varphi=1/A$ photons per area, where $A$ is the ridge area. Spontaneous emission into the mode acts like stimulated emission by that one photon, and adds $NG\varphi n_3$ to $dP/dt$. The steady state becomes

$$NGP(n_3-n_2)+NG\varphi n_3=\frac P{\tau_p}
\;\Rightarrow\; n_3-n_2=\Delta_{th}-\varphi\frac{n_3}{P}.$$

The inversion therefore lies below $\Delta_{th}$. The correction is negligible when $P\Delta_{th}\gg\varphi n_3$. Well below threshold the mode is nearly empty and the correction is comparable to $\Delta_{th}$ itself. It shrinks as threshold is approached, but only because the inversion grows with the current; it is not yet clamped. Above threshold the correction is negligible for the device considered below.

**Q.** Then the inversion is clamped, and I repeat my claim: one photon per extra electron.

**A.** Clamping fixes the difference $n_3-n_2$. It does not fix $n_3$. Set the time derivatives to zero. The first electron equation gives

$$n_3=\tau_3(j-R),$$

and the second gives

$$n_2=n_b+\tau_2\left(\frac{n_3}{\tau_{32}}+R\right).$$

Subtract the second from the first and collect the terms in $n_3$:

$$n_3-n_2=n_3\left(1-\frac{\tau_2}{\tau_{32}}\right)-\tau_2R-n_b .$$

Now insert $n_3=\tau_3(j-R)$ and define

$$\tau_{\rm eff}=\tau_3\left(1-\frac{\tau_2}{\tau_{32}}\right).$$

This gives

$$n_3-n_2=\tau_{\rm eff}(j-R)-\tau_2R-n_b
=\tau_{\rm eff}\,j-(\tau_{\rm eff}+\tau_2)R-n_b .$$

Above threshold the left side is the constant $\Delta_{th}$. Differentiating with respect to $j$ gives $0=\tau_{\rm eff}-(\tau_{\rm eff}+\tau_2)\,dR/dj$, hence

$$\boxed{\;\eta=\frac{dR}{dj}=\frac{\tau_{\rm eff}}{\tau_{\rm eff}+\tau_2}\;}$$

It is below one whenever $\tau_2>0$.

**Q.** The algebra is short, but where do the missing electrons go?

**A.** They leave level 3 without emitting into the mode. Every stimulated photon puts an electron into level 2, where it stays for $\tau_2$. More light therefore means a larger $n_2$, and $n_3$ must rise with it to hold the difference. A larger $n_3$ has a larger nonradiative decay. From $n_3=\tau_3(j-R)$,

$$\frac{dn_3}{dj}=\tau_3(1-\eta)=\frac{\tau_3\tau_2}{\tau_{\rm eff}+\tau_2}.$$

For the lower level,

$$\frac{dn_2}{dj}=\tau_2\left[\frac{\tau_3(1-\eta)}{\tau_{32}}+\eta\right]
=\frac{\tau_2}{\tau_{\rm eff}+\tau_2}\left[\frac{\tau_3\tau_2}{\tau_{32}}+\tau_{\rm eff}\right].$$

By the definition of $\tau_{\rm eff}$ the last bracket is $\tau_3$, so both populations rise at the same rate, as clamping demands.

**Q.** Can you give $\tau_{\rm eff}$ a meaning beyond a convenient abbreviation?

**A.** Follow one injected electron when there is no light. It contributes $+1$ to the inversion for a mean time $\tau_3$. With probability $\tau_3/\tau_{32}$ it then falls into level 2 and contributes $-1$ for a time $\tau_2$. The sum is $\tau_3-\tau_2\tau_3/\tau_{32}=\tau_{\rm eff}$.

A stimulated emission cancels the expected future contribution $\tau_{\rm eff}$ of an electron in level 3 and replaces it by $-\tau_2$. Its cost is $\tau_{\rm eff}+\tau_2$. At fixed inversion, the supply $\tau_{\rm eff}$ per extra electron pays for $\tau_{\rm eff}/(\tau_{\rm eff}+\tau_2)$ extra photons.

**Q.** What happens at the extremes? If the lower level empties slowly, your formula could even become negative.

**A.** Take the limits in turn.

- For $\tau_2\to0$ the lower level keeps only the constant population $n_b$, so $n_3$ is itself clamped, and $\eta\to1$. This is the case in which your first answer holds.
- For $\tau_{31}\to\infty$ level 3 decays only to level 2. Then $\tau_3=\tau_{32}$, $\tau_{\rm eff}=\tau_{32}-\tau_2$, and $\eta=1-\tau_2/\tau_{32}$.
- For $\tau_2\to\tau_{32}$ from below, $\tau_{\rm eff}\to0$ and $\eta\to0$.

For $\tau_2>\tau_{32}$ the formula has no laser to describe. To see this, note that

$$\tau_{\rm eff}+\tau_2=\tau_3+\tau_2\left(1-\frac{\tau_3}{\tau_{32}}\right)>0,$$

because $\tau_3\le\tau_{32}$. A positive inversion would make $R\ge0$. But with $\tau_{\rm eff}<0$ every term on the right of the inversion equation would then be zero or negative, a contradiction. So the condition for the result is $\tau_2<\tau_{32}$, together with a current above threshold.

**Q.** Backfilling has vanished from the slope. Surely a partly filled lower level harms the laser.

**A.** It raises the threshold. Put $R=0$ and $n_3-n_2=\Delta_{th}$ in the inversion equation:

$$j_{th}=\frac{\Delta_{th}+n_b}{\tau_{\rm eff}},\qquad R=\eta\,(j-j_{th}).$$

A constant $n_b$ shifts the line without tilting it. If $n_b$ grows with current while the lifetimes stay fixed, its derivative no longer vanishes, and the slope becomes $(\tau_{\rm eff}-dn_b/dj)/(\tau_{\rm eff}+\tau_2)$.

**Q.** Let me see numbers for an actual kind of device.

**A.** Take a GaAs/AlGaAs laser near $9\ \mu$m at 77 K, with rough typical values: $\tau_{32}=2$ ps, $\tau_{31}=4$ ps, $\tau_2=0.3$ ps and $N=36$. Then

$$\tau_3=\frac{1}{1/2+1/4}=1.333\ \text{ps},\qquad
\tau_{\rm eff}=1.333\,(1-0.15)=1.133\ \text{ps},$$

$$\eta=\frac{1.133}{1.133+0.3}=0.791 .$$

For the threshold, let the modal gain be $12\ \text{cm}^{-1}$ per $10^{10}\ \text{cm}^{-2}$ of inversion in each stage, the mirror loss $\alpha_m=8\ \text{cm}^{-1}$ and the waveguide loss $\alpha_w=20\ \text{cm}^{-1}$. Gain equals loss at

$$\Delta_{th}=\frac{28}{12}\times10^{10}=2.33\times10^{10}\ \text{cm}^{-2}.$$

For electrons at the lattice temperature of 77 K, $n_b$ is below $10^6\ \text{cm}^{-2}$ and can be dropped (electrons heated by the current would raise it), so

$$J_{th}=\frac{e\Delta_{th}}{\tau_{\rm eff}}=3.30\ \text{kA/cm}^2 .$$

A ridge 1.5 mm long and $20\ \mu$m wide needs 0.99 A.

**Q.** I want to see the rising populations, and I want them from equations in which clamping was not put in by hand.

**A.** The three time-dependent equations, with spontaneous emission into the mode included and $n_b=0$, were integrated from an empty laser to the steady state. The results, in $10^{10}\ \text{cm}^{-2}$, are:

| $j/j_{th}$ | $n_3$ | $n_2$ |
|---|---|---|
| 1.5 | 3.032 | 0.699 |
| 1.8 | 3.205 | 0.871 |

Both differences are 2.33, while each population has risen by about 0.17. The extra photons lost from the cavity per extra electron and stage give 0.790698, equal to the formula to the six digits printed.

The ratio $R/j$ is a different number. At $1.5\,j_{th}$ it is $\eta(1-1/1.5)=0.264$, because most of the current still pays for the threshold inversion.

**Q.** How does $\eta$ enter what a power meter sees?

**A.** The $N$ stages create $NR$ photons per area and time. In this uniform model the fraction $\alpha_m/(\alpha_m+\alpha_w)$ leaves through the mirrors. With $I=eAj$ and photon energy $\hbar\omega$,

$$P_{\rm out}=A\,N R\,\hbar\omega\,\frac{\alpha_m}{\alpha_m+\alpha_w}
\;\Rightarrow\;
\frac{dP_{\rm out}}{dI}=N\,\frac{\hbar\omega}{e}\,\frac{\alpha_m}{\alpha_m+\alpha_w}\,\eta .$$

Here $\hbar\omega=0.1378$ eV, so the slope is $36\times0.1378\times(8/28)\times0.791=1.12$ W/A for both facets together. At 1.5 times threshold the output is 0.55 W.

**Q.** Unit injection efficiency is generous. Suppose some electrons miss level 3.

**A.** Let a fraction $p_3$ enter level 3 and a fraction $p_2$ enter level 2 directly; the rest bypasses both. The steady populations are

$$n_3=\tau_3(p_3j-R),\qquad n_2=n_b+\tau_2\left(\frac{n_3}{\tau_{32}}+R+p_2j\right).$$

The same subtraction gives

$$n_3-n_2=(p_3\tau_{\rm eff}-p_2\tau_2)\,j-(\tau_{\rm eff}+\tau_2)R-n_b,$$

$$\frac{dR}{dj}=\frac{p_3\tau_{\rm eff}-p_2\tau_2}{\tau_{\rm eff}+\tau_2}.$$

If 10% bypasses both levels, the slope falls from 0.791 to 0.712. If that 10% enters level 2, it falls to 0.691, since those electrons also reduce the inversion.

Escape from level 3 to the continuum is another loss. It adds $1/\tau_{\rm esc}$ to $1/\tau_3$. An assumed $\tau_{\rm esc}=10$ ps gives $\tau_3=1.18$ ps, $\tau_{\rm eff}=1.00$ ps and $\eta=0.769$.

**Q.** You also assumed uniform light. A cavity with two mirrors holds a standing wave.

**A.** This is the more serious objection. For one mode, take $j$ as uniform along the cavity, ignore diffusion of electrons in that direction and set $n_b=0$. The local intensity is the mean times $w=2\cos^2\theta$, whose average is one. Define $s=GP(\tau_{\rm eff}+\tau_2)$. The local stimulated rate is $GPw\Delta$, where $\Delta$ is the local inversion, and the inversion equation gives

$$\Delta=\tau_{\rm eff}j-sw\Delta\;\Rightarrow\;\Delta(\theta)=\frac{\tau_{\rm eff}\,j}{1+sw}.$$

The mode draws gain with the same weight $w$, so the photon balance now clamps $\langle w\Delta\rangle=\Delta_{th}$. The uniform inversion is no longer what is fixed. To find the average, write

$$\left\langle\frac{w}{1+sw}\right\rangle=\frac1s\left(1-\left\langle\frac1{1+sw}\right\rangle\right).$$

With $t=\tan\theta$, $\cos^2\theta=1/(1+t^2)$ and $d\theta=dt/(1+t^2)$,

$$\left\langle\frac1{1+2s\cos^2\theta}\right\rangle
=\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{1+2s+t^2}=\frac1{\sqrt{1+2s}} .$$

Since $j_{th}=\Delta_{th}/\tau_{\rm eff}$, the clamping condition becomes

$$\frac{j}{j_{th}}=\frac{s}{1-(1+2s)^{-1/2}} .$$

The mean stimulated rate is $\bar R=GP\langle w\Delta\rangle=s\Delta_{th}/(\tau_{\rm eff}+\tau_2)$.

For small $s$, $(1+2s)^{-1/2}\approx1-s+\tfrac32s^2$, hence $j/j_{th}\approx1/(1-\tfrac32s)\approx1+\tfrac32s$. Therefore

$$\frac{d\bar R}{dj}=\frac{\Delta_{th}}{\tau_{\rm eff}+\tau_2}\,\frac{ds}{dj}
=\frac{\Delta_{th}}{\tau_{\rm eff}+\tau_2}\cdot\frac{2}{3j_{th}}=\frac23\,\eta$$

just above threshold. The light depletes the inversion most where it couples best, and leaves unused inversion near the nodes. For any profile with $\langle w\rangle=1$, expanding $\langle w/(1+sw)\rangle\approx1-s\langle w^2\rangle$ gives the near-threshold slope $\eta/\langle w^2\rangle$; here $\langle w^2\rangle=3/2$. The form $2\cos^2\theta$ assumes perfect mirrors. Facets that reflect about 30%, as in the cavity above, reduce the contrast and give about 0.69 in place of $2/3$.

**Q.** Does the factor $2/3$ persist at higher current?

**A.** It rises. For $s\to\infty$ the current formula tends to $j/j_{th}\approx s+\sqrt{s/2}+\tfrac12$, so its derivative tends to one and the slope returns to $\eta$, though slowly. At $1.5\,j_{th}$ the slope is $0.723\,\eta$ and the output is 0.697 of the uniform value.

Diffusion softens this. The population grating has wavevector $2k$, with $k=2\pi n/\lambda$ and refractive index $n=3.3$, so it decays by diffusion at a rate $4k^2D$. For an assumed mobility of $10^4\ \text{cm}^2/(\text{V s})$ at 77 K, $D=\mu k_BT/e$ gives $4k^2D\tau_3\approx0.19$. In this estimate an electron leaves level 3 before diffusion can erase most of the grating.

**Q.** And at room temperature?

**A.** Suppose that all three lifetimes are set by emission of a 36 meV phonon. Their rates scale as $1+n_{ph}=1/(1-e^{-\hbar\omega_{ph}/k_BT})$, a factor 1.325 between 77 K and 300 K. Shortening every lifetime by one common factor cancels in $\eta$, which stays at 0.791. Phonon absorption, left out here, need not shorten them all equally, so in a real device $\eta$ can shift.

The threshold has no such protection. With a doping of $4\times10^{11}\ \text{cm}^{-2}$ per stage and level 2 lying 100 meV above the next injector, the Boltzmann factor gives $n_b=0.84\times10^{10}\ \text{cm}^{-2}$. This is a rough value: Fermi filling of the injector raises it, and a spread of the electrons over several injector subbands lowers it. Then

$$J_{th}=3.30\times1.325\times\frac{2.33+0.84}{2.33}=5.9\ \text{kA/cm}^2,$$

with gain coefficient and losses held at their 77 K values. A broader gain line or stronger escape when hot would raise it further. Phonon absorption would also raise it if it shortened all lifetimes by one factor, and more still if it shortened only the lifetimes of level 3, which also lowers $\eta$; it would lower the threshold slightly if it shortened only $\tau_2$. Thermal return from level 2 to level 3, taken at 300 K with the original lifetimes, changes $\eta$ only from 0.7907 to 0.7914.

**Q.** Can the injector deliver these currents at all?

**A.** At resonance let $W$ be the tunnelling rate in either direction between injector and level 3. With all $n_s$ doping electrons in these two states and no laser light, $W(n_s-2n_3)=n_3/\tau_3$, so

$$j_{\max}=\frac{n_3}{\tau_3}=\frac{n_sW}{1+2W\tau_3}.$$

For a level splitting $2\hbar\Omega$ and coherence time $\tau_\perp$, the steady coherence has imaginary part $v=\Omega\tau_\perp(\rho_{ii}-\rho_{33})$, where $\rho_{ii}$ and $\rho_{33}$ are the two occupations. The transfer rate is $2\Omega v$, hence $W=2\Omega^2\tau_\perp$. A splitting of 5 meV and $\tau_\perp=0.1$ ps give a limit of 21 kA/cm² without light, above the 4.9 kA/cm² used at 1.5 times threshold. Stimulated emission empties level 3 faster and so raises the limit in a running laser. Misalignment of the levels would lower it.

**Q.** How close is all this to a real laser?

**A.** Picosecond lifetimes, tens of stages and a cryogenic threshold of a few kA/cm² are the right regime for GaAs devices near $9\ \mu$m; the inputs are rough, and 1.12 W/A is a model value, not a measurement. Real devices break the assumption of unit injection: the assumed 10% loss lowers $\eta$ by 10 to 13% of its value. The standing wave along the cavity, for one mode and without diffusion, can remove up to a third of the slope. The variation of the mode across the ridge, left out above and too wide for diffusion to smooth, removes more: a second factor $2\cos^2$ across the width makes $\langle w^2\rangle=9/4$, so the two together can remove about half of the slope near threshold.

Some other effects are smaller here or call for pulses. The mean field, $(0.138+0.100)$ V over a 45 nm stage, is 0.053 MV/cm, well below the rough 0.4 MV/cm at which GaAs breaks down. A thermal distribution at 77 K fills the bottom of the upper subband to 0.15, so Pauli blocking of transitions into that subband is modest. The doped injector is much fuller, and blocking of transitions into it is not included here. Heating is not negligible: at 1.5 times threshold a 100 ns pulse warms the active region by at most 29 K, for an assumed constant heat capacity of $0.9\ \text{J}/(\text{cm}^3\,\text{K})$ and no heat flow. Longer pulses would make the lifetimes and $n_b$ drift with current, and the constant slope would be lost. The numerical output lists the values used.

## Table of computed values

```
lifetime 3 to 2: 2 ps
lifetime 3 to lower states: 4 ps
lifetime of level 2: 0.3 ps
total lifetime of level 3: 1.333 ps
effective upper lifetime: 1.133 ps
efficiency, formula: 0.790698
efficiency, laser dynamics: 0.790698
stages: 36
wavelength: 9 um
photon energy: 0.1378 eV
modal gain per 1e10 cm^-2: 12 cm^-1
mirror loss: 8 cm^-1
waveguide loss: 20 cm^-1
cavity length: 1.5 mm
ridge width: 20 um
photon lifetime: 3.931 ps
threshold inversion: 2.333 1e10 cm^-2
threshold current density: 3.299 kA/cm^2
threshold current: 0.9896 A
current density at 1.5 threshold: 4.948 kA/cm^2
n3 at 1.5 threshold: 3.032 1e10 cm^-2
n2 at 1.5 threshold: 0.699 1e10 cm^-2
n3 at 1.8 threshold: 3.205 1e10 cm^-2
n2 at 1.8 threshold: 0.8714 1e10 cm^-2
photons per electron and stage at 1.5: 0.2636
population slope dn/dj: 0.2791 ps
slope efficiency, both facets: 1.12 W/A
slope from laser dynamics: 1.12 W/A
output at 1.5 threshold, both facets: 0.5544 W
efficiency, 10% injected into level 2: 0.6907
efficiency, 10% bypassing both levels: 0.7116
assumed escape lifetime: 10 ps
efficiency with escape: 0.7692
sheet doping per stage: 40 1e10 cm^-2
backfilling energy: 100 meV
backfilling at 77 K: 1.1e-05 1e10 cm^-2
backfilling at 300 K: 0.836 1e10 cm^-2
phonon energy: 36 meV
phonon rate factor, 300 K over 77 K: 1.325
threshold at 300 K, both effects: 5.935 kA/cm^2
efficiency at 300 K, both effects: 0.7907
efficiency, thermal return 2 to 3, 300 K: 0.7914
standing-wave slope factor near threshold: 0.667
standing-wave slope factor at 1.5: 0.723
standing-wave/uniform output at 1.5: 0.697
assumed mobility: 1e+04 cm^2/(V s)
grating diffusion rate times t3: 0.19
injector splitting: 5 meV
tunnelling dephasing time: 0.1 ps
tunnelling current ceiling: 21.3 kA/cm^2
occupation at upper subband bottom: 0.15
stage length: 45 nm
mean electric field: 0.0528 MV/cm
assumed heat capacity: 0.9 J/(cm^3 K)
pulse length: 100 ns
adiabatic heating per pulse, upper bound: 29 K
```
